# Löwdin orthogonalisation as the closest orthonormal set to metal and ligand functions

## Result

Let $\chi_1,\dots,\chi_n$ be linearly independent basis functions on a metal atom and its ligands, with overlap matrix $S_{ij}=\langle\chi_i|\chi_j\rangle$. Among all orthonormal sets $\psi_1,\dots,\psi_n$, the sum of squared distances

$$D=\sum_{i=1}^{n}\|\psi_i-\chi_i\|^2 \tag{1}$$

has one and only one minimiser, the Löwdin set

$$\varphi_j=\sum_i\chi_i\,(S^{-1/2})_{ij},\qquad D_{\min}=\sum_{k=1}^{n}\left(\sqrt{s_k}-1\right)^2. \tag{2}$$

Here $s_k$ are the eigenvalues of $S$, and $S^{-1/2}$ is the positive root. Each $\psi_i$ is compared with the $\chi_i$ of the same index, and all functions carry equal weight. The $\psi_i$ may lie anywhere in the Hilbert space, so nothing is gained by leaving the span of the original functions. The $\chi_i$ need not be normalised. The inner product is linear in its second argument.

## Derivation

**Functions as maps.** Let $e_i$ be the unit vectors of $\mathbb{C}^n$. Define linear maps from $\mathbb{C}^n$ to the Hilbert space by $Te_i=\chi_i$ and $Ve_i=\psi_i$. The matrix elements of $T^\dagger T$ are $\langle\chi_i|\chi_j\rangle$, and those of $V^\dagger V$ are $\langle\psi_i|\psi_j\rangle$. Hence

$$T^\dagger T=S,\qquad V^\dagger V=1 .$$

For any nonzero coefficient vector $c$,

$$c^\dagger Sc=\Big\|\sum_i c_i\chi_i\Big\|^2>0,$$

because the functions are linearly independent. All $s_k$ are therefore positive. With $S=U\,\mathrm{diag}(s_k)\,U^\dagger$, every real power $S^p=U\,\mathrm{diag}(s_k^p)\,U^\dagger$ exists and is Hermitian, and these powers commute.

**The Löwdin map.** Put $W=TS^{-1/2}$, so that $We_j=\varphi_j$. Then

$$W^\dagger W=S^{-1/2}\,T^\dagger T\,S^{-1/2}=S^{-1/2}SS^{-1/2}=1,$$

so the $\varphi_j$ are orthonormal. Multiplying the definition by $S^{1/2}$ from the right gives

$$T=WS^{1/2}. \tag{3}$$

**The distance.** Expanding each square in (1) gives

$$D(V)=\sum_i\left(\langle\psi_i|\psi_i\rangle+\langle\chi_i|\chi_i\rangle-2\,\mathrm{Re}\langle\psi_i|\chi_i\rangle\right)
=n+\mathrm{tr}\,S-2\,\mathrm{Re}\,\mathrm{tr}(V^\dagger T). \tag{4}$$

For $V=W$, equation (3) gives $W^\dagger T=W^\dagger WS^{1/2}=S^{1/2}$. Therefore

$$D(W)=n+\mathrm{tr}\,S-2\,\mathrm{tr}\,S^{1/2}=\sum_k(1+s_k-2\sqrt{s_k})=\sum_k(\sqrt{s_k}-1)^2 .$$

**Completing the square.** Subtract $D(W)$ from (4) and insert (3):

$$D(V)-D(W)=2\,\mathrm{tr}\,S^{1/2}-2\,\mathrm{Re}\,\mathrm{tr}(V^\dagger WS^{1/2}). \tag{5}$$

Now consider the map $(V-W)S^{1/4}$, and let $\|A\|^2=\mathrm{tr}(A^\dagger A)$ be the sum of the squared norms of its columns. Since $V^\dagger V=W^\dagger W=1$,

$$\|(V-W)S^{1/4}\|^2=\mathrm{tr}\!\left[S^{1/4}\left(2-V^\dagger W-W^\dagger V\right)S^{1/4}\right].$$

Moving one factor $S^{1/4}$ cyclically through the trace turns the first term into $2\,\mathrm{tr}\,S^{1/2}$. The other two terms are complex conjugates of each other and add up to $-2\,\mathrm{Re}\,\mathrm{tr}(V^\dagger WS^{1/2})$. This is the right-hand side of (5), so

$$D(V)-D(W)=\|(V-W)S^{1/4}\|^2\ \ge 0. \tag{6}$$

The right-hand side vanishes only if $(V-W)S^{1/4}=0$. As $S^{1/4}$ is invertible, this means $V=W$. Minimality and uniqueness are both proved.

## How sharp the minimum is

Let $u_k$ be the orthonormal eigenvectors of $S$. Evaluating the trace in (6) in this basis, with $S^{1/4}u_k=s_k^{1/4}u_k$, gives

$$D(V)-D(W)=\sum_k\sqrt{s_k}\,\|(V-W)u_k\|^2\ \ge\ \sqrt{s_{\min}}\sum_i\|\psi_i-\varphi_i\|^2 . \tag{7}$$

The last step uses the fact that the sum of squared column norms is the same in the bases $u_k$ and $e_i$. A small eigenvalue $s_k$, the sign of near linear dependence, thus makes the minimum shallow: the combination $Vu_k$ can move out of the span of the original functions at little cost in $D$.

If an eigenvalue is zero, then $\|Tu_k\|^2=u_k^\dagger Su_k=0$. In (4) the trace is $\sum_k\langle Vu_k|Tu_k\rangle$, so $Vu_k$ no longer affects $D$. It can be any unit vector orthogonal to the other $Vu_l$, and uniqueness is lost. Discarding small eigenvalues in a program is not a cure within this theorem: fewer than $n$ orthonormal functions remain, and they cannot be matched one by one to the $n$ original ones.

## Two functions

Take two normalised functions with real overlap $S$, now a number with $|S|<1$. The eigenvectors of the overlap matrix are $(1,\pm1)/\sqrt2$ with eigenvalues $1\pm S$. Hence $\varphi_1=a\chi_1+b\chi_2$ and $\varphi_2=b\chi_1+a\chi_2$, with

$$a,b=\frac12\left(\frac1{\sqrt{1+S}}\pm\frac1{\sqrt{1-S}}\right),$$

the upper sign belonging to $a$. Expanding the two squares in (2), the terms $+S$ and $-S$ cancel:

$$D_{\min}=4-2\sqrt{1+S}-2\sqrt{1-S}. \tag{8}$$

Since $W^\dagger T=S^{1/2}$, the overlap of each new function with its original is a diagonal element of the root of the overlap matrix, $\frac12(\sqrt{1+S}+\sqrt{1-S})$. Its square is $\frac12(1+\sqrt{1-S^2})$. With $S=\sin\alpha$ this equals $\frac12(1+\cos\alpha)=\cos^2(\alpha/2)$. Each function therefore turns by $|\alpha|/2$, and the two share the correction equally.

Schmidt orthogonalisation keeps $\chi_1$ and replaces $\chi_2$ by $(\chi_2-S\chi_1)/\sqrt{1-S^2}$, whose overlap with $\chi_2$ is $\sqrt{1-S^2}$. Its cost is

$$D_{\text{Schmidt}}=2-2\sqrt{1-S^2}.$$

For small $S$ this is $S^2$ to leading order, while (8) gives $S^2/2$. The first Schmidt function is closer to its original than the Löwdin function is, since it has not moved at all. The theorem concerns the sum, not each function separately.

**Numbers.** Consider a Ti $3d_{z^2}$ and a Cl $3p_z$ function of the STO-3G basis, with the $z$ axis along the bond, a separation of 0.217 nm and the positive lobe of the $p$ function facing titanium. The analytic overlap integral is $S=0.20497$. Then $\sqrt{1+S}=1.09771$ and $\sqrt{1-S}=0.89165$, so that

$$a=1.0163,\qquad b=-0.1053,\qquad D_{\min}=0.0213 .$$

Each function turns by $5.9^\circ$. The negative $b$ means that each function gives up a little of its neighbour, just enough for the two new functions to have zero overlap. Schmidt orthogonalisation costs 0.0425, about twice as much, as the leading-order result predicts.

## Unequal weights

Suppose instead that $D_w=\sum_iw_i\|\psi_i-\chi_i\|^2$ is minimised, with $w_i>0$ and $w=\mathrm{diag}(w_i)$. The expansion becomes

$$D_w(V)=\sum_iw_i(1+S_{ii})-2\,\mathrm{Re}\,\mathrm{tr}(V^\dagger Tw).$$

The first sum does not depend on $V$. The second term has the form found in (4), with $T$ replaced by $Tw$ and $S$ by $(Tw)^\dagger(Tw)=wSw$. The same completed square gives the unique minimiser

$$W_w=Tw\,(wSw)^{-1/2}. \tag{9}$$

If all weights equal a common number $c$, the factors $c$ cancel and the Löwdin set returns.

The pair shows what weights do. Take $0<S=\sin\alpha$ and place $\chi_1$ at angle $0$ and $\chi_2$ at $90^\circ-\alpha$ in their plane. Let both new functions be turned so that $\psi_1$ lies at $-\theta$ and $\psi_2$ at $90^\circ-\theta$. The quantity to be maximised is $w_1\cos\theta+w_2\cos(\alpha-\theta)$. Setting its derivative to zero gives $w_1\sin\theta=w_2\sin(\alpha-\theta)$, and hence

$$\tan\theta=\frac{w_2\sin\alpha}{w_1+w_2\cos\alpha}.$$

Equal weights give $\theta=\alpha/2$. For $w_1/w_2\to\infty$ the angle goes to zero, which is Schmidt orthogonalisation with $\chi_1$ first. For this pair, Schmidt's procedure is the least-squares solution in which the first function has overwhelming weight.

## Symmetry and populations

Let the original functions be mixed by a unitary matrix $Q$, so that $T'=TQ$. Then $S'=Q^\dagger SQ$, and its positive inverse root is $Q^\dagger S^{-1/2}Q$. Therefore

$$W'=TQ\,Q^\dagger S^{-1/2}Q=WQ .$$

The Löwdin functions mix exactly as the original ones do. A rotation or reflection that is a symmetry of the molecule mixes the functions of complete spherical shells unitarily and carries each atom's functions onto those of an equivalent atom. The Löwdin functions follow the same rule. If the electron density operator $\rho$ has the symmetry of the molecule, equivalent ligands then receive equal populations.

Write $\rho=TPT^\dagger$, where $P$ is the density matrix in the original functions, summed over spin. From $W^\dagger T=S^{1/2}$ follows

$$p_i=\langle\varphi_i|\rho|\varphi_i\rangle=(S^{1/2}PS^{1/2})_{ii},\qquad \sum_ip_i=\mathrm{tr}(PS)=N, \tag{10}$$

with $N$ the number of electrons. No overlap population is left to be divided. The charge of an atom is its nuclear charge minus the sum of its $p_i$.

For a Schmidt set that starts with the metal, the first functions span the same space as the metal functions. The metal population is then $\mathrm{tr}(\Pi_M\rho)$, where $\Pi_M$ projects onto that space: everything the metal functions can describe is assigned to the metal. If the ligands come first, the metal receives only the remainder, $N-\mathrm{tr}(\Pi_L\rho)$.

## Implementation

1. Compute $S$ and diagonalise it, $S=U\,\mathrm{diag}(s_k)\,U^\dagger$. Inspect $s_{\min}$.
2. Form $X=U\,\mathrm{diag}(s_k^{-1/2})\,U^\dagger$. The final factor $U^\dagger$ is essential. Without it the functions are still orthonormal, but they are combinations labelled by eigenvalue and no longer matched to the $\chi_i$.
3. The columns of $X$ are the coefficients of the $\varphi_j$. Populations follow from (10).

Any other coefficient matrix $X$ with $X^\dagger SX=1$ can be compared through (4). There $V=TX$, so $V^\dagger T=X^\dagger S$ and

$$D(X)=n+\mathrm{tr}\,S-2\,\mathrm{Re}\,\mathrm{tr}(X^\dagger S).$$

## Titanium tetrachloride

The molecule is modelled as a regular tetrahedron with the Ti–Cl length set to 0.217 nm; the real length is about 0.22 nm. The density comes from a restricted Hartree–Fock (RHF) calculation in the STO-3G basis, which has 54 functions, 18 of them on titanium.

The eigenvalues of $S$ run from 0.236 to 1.975, and (2) gives $D_{\min}=2.594$. The root-mean-square displacement per function is $\sqrt{2.594/54}=0.22$, where each original function has norm 1. Titanium contributes 1.283 and each chlorine 0.328, so that $1.283+4\times0.328=2.595$, equal to the total within rounding. The most displaced function is Ti $4s$, with a squared displacement of 0.199. Its overlap with its original is $1-0.199/2=0.90$, a turn of about $26^\circ$. For this diffuse function, "closest" does not mean "nearly unchanged".

Schmidt orthogonalisation gives $D=5.398$ with the metal first and $5.118$ with the ligands first, for functions taken atom by atom and shell by shell, with the chlorine atoms on the cube diagonals of the axes. Unlike $D_{\min}$, these values also depend on the order within each block and on the orientation of the molecule: random orders within the blocks gave 5.36 to 5.44 and 5.08 to 5.28. The Schmidt charges of titanium below do not depend on these choices. The excesses over the minimum, 2.804 and 2.524, are the values of the square in (6).

The titanium charges at the same geometry and with the same density are:

| Partition, RHF/STO-3G | Ti charge ($e$) |
|---|---|
| Löwdin | $+0.36$ |
| Schmidt, metal first | $-3.38$ |
| Schmidt, ligands first | $+2.83$ |
| Mulliken, from $(PS)_{ii}$ | $+1.06$ |

Before rounding, the two Schmidt values differ by $6.20\,e$. By the projector formulas this difference is $\mathrm{tr}(\Pi_M\rho)+\mathrm{tr}(\Pi_L\rho)-N$, the amount by which the claims of the two sets together exceed the number of electrons. With the metal first, the four equivalent chlorine atoms also receive unequal charges, from $+0.79$ to $+0.90\,e$. The Löwdin charges are $-0.089\,e$ on each.

**What the charge does not settle.** The theorem selects orbitals for a given basis; it does not select the basis. In the larger def2-SVP basis, with 103 functions, the smallest eigenvalue falls to 0.015 and $D_{\min}$ rises to 12.58. At the same geometry the Löwdin charge of titanium becomes $-0.11\,e$ in RHF, while the Mulliken charge is $+0.92\,e$. With the PBE functional in this basis the Löwdin charge is $-0.50\,e$. From the three-digit values $+0.357$, $-0.105$ and $-0.502\,e$, the change of basis moves it by $-0.46\,e$ and the change from RHF to PBE by $-0.40\,e$. Both shifts exceed the STO-3G value itself, and even the sign is not fixed. A Löwdin charge of this molecule should not be read as an ionic charge or an oxidation state. The charge also depends on the individual functions, not only on the space they span. With the same STO-3G span and density, orthogonalising the functions within each atom first changes the titanium charge from $+0.36$ to $+0.30\,e$. Rescaling the functions of one atom acts like the weights in (9) and changes it as well. Comparisons between related complexes need at least the same basis functions, normalised and treated in the same way, and the same electronic-structure method.

**The real precursor.** Titanium tetrachloride vapour is used to grow TiN and TiO$_2$ films. The calculation describes one isolated molecule at rest. Real molecules vibrate. Lengthening all four bonds together by 0.005 nm, more than twice the root-mean-square amplitude of this symmetric motion at room temperature, raises the RHF/STO-3G Löwdin charge by $0.107\,e$, from $+0.357$ to $+0.465\,e$. In a reactor the molecule also binds to a surface and loses chlorine. This breaks the tetrahedral symmetry, and its effect on the charge is not estimated here. All this changes the overlap matrix and the density, but not the least-squares property, which holds for every linearly independent set of functions.
